**Crossover of field acceleration in the impact-damage model**

For a damage rate R = R0 exp(a√E − c/E), the impact part c/E² of d ln R/dE exceeds the Schottky part a/(2√E) below E* = (2c/a)^(2/3), and the order is reversed above it. Here E is the field, a = β/kT with β the Schottky coefficient, and c = W/(eλ) with W the damage threshold and λ the mean free path. The program builds the rate from a numerically maximized image barrier, an integral over thermal supply and a product of short survival steps, and asserts that its crossover agrees with the formula at 378 K and 300 K. It also asserts the share of each part at seven fields and the direction of error of tangents in E, √E and 1/E. For the example, E* is 3.47 MV/cm at 378 K. A separate integration over energy includes tunnelling; it is compared at low field with the parabolic-barrier correction. With tunnelling included, the crossover between injection and impact moves to 1.99 MV/cm. The algebraic result for the stated function stands, but for these parameters neither a nor c from a fit to a rate with tunnelling can be read as β/kT or W/(eλ).

## Numerical check

```python
# Result under test: for a damage rate R = R0*exp(a*sqrt(E) - c/E), the local
# field acceleration d(ln R)/dE has an impact part c/E^2 and a Schottky part
# a/(2 sqrt(E)); the impact part is larger below E* = (2c/a)^(2/3), the
# Schottky part above it.
# Symbols: E field (MV/cm), a = beta/kT with beta the Schottky coefficient,
# c = W/(e*lambda) with W the damage threshold energy and lambda the mean
# free path. Energies are in eV, lengths in nm; 1 MV/cm = 0.1 V/nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Rough typical parameters of a porous organosilicate dielectric
eps_optical, eps_static = 2.0, 2.7
temperature, room_temperature = 378.0, 300.0
threshold, free_path, spacing = 4.0, 1.5, 30.0
barrier, mass = 1.2, 0.5
trapped_sheet = 1.0e12                      # charges per cm^2
V_PER_NM = 0.1                              # V/nm in one MV/cm

k_ev = const.k / const.e
kT = k_ev * temperature
image = const.e / (16 * np.pi * const.epsilon_0 * eps_optical) * 1e9  # eV nm
hbar2_over_m = const.hbar**2 / (mass * const.m_e * const.e) * 1e18    # eV nm^2

# Derived formulas
beta = np.sqrt(const.e / (4 * np.pi * const.epsilon_0 * eps_optical) * 1e8)
a = beta / kT
c = threshold / free_path / V_PER_NM
E_star = (2 * c / a)**(2 / 3)


def schottky_part(E):
    return a / (2 * np.sqrt(E))


def impact_part(E):
    return c / E**2


def impact_share(E):
    return 1 / (1 + (E / E_star)**1.5)


# Independent road: rate built from its microscopic definition
def barrier_top(E):
    force = E * V_PER_NM
    found = minimize_scalar(lambda x: force * x + image / x,
                            bounds=(0.05, 20.0), method="bounded",
                            options={"xatol": 1e-9})
    return barrier - found.fun


def log_flux(E, kt):
    top = barrier_top(E)
    supply = quad(lambda u: np.log1p(np.exp(-top / kt - u)), 0, 40,
                  epsabs=0, epsrel=1e-11)[0]
    return np.log(supply)


def log_survival(E):
    steps = 10**6                           # short steps of a single flight
    length = threshold / (E * V_PER_NM)
    return steps * np.log1p(-length / (steps * free_path))


def slope(function, E):
    h = 2e-3 * E
    return (function(E + h) - function(E - h)) / (2 * h)


def numerical_crossover(kt):
    return brentq(lambda E: slope(log_survival, E)
                  - slope(lambda f: log_flux(f, kt), E), 1.5, 7.0)


E_numeric = numerical_crossover(kT)
assert abs(E_numeric / E_star - 1) < 1e-4
kT_room = k_ev * room_temperature
E_room_numeric = numerical_crossover(kT_room)
E_room = E_star * (room_temperature / temperature)**(2 / 3)
assert abs(E_room_numeric / E_room - 1) < 1e-4

for E in (1.5, 2.0, 3.0, 4.0, 5.0, 6.0, 7.0):
    from_flux = slope(lambda f: log_flux(f, kT), E)
    from_impact = slope(log_survival, E)
    assert abs(from_flux / schottky_part(E) - 1) < 1e-3
    assert abs(from_impact / impact_part(E) - 1) < 1e-3
    assert (from_impact > from_flux) == (E < E_star)
    assert abs(from_impact / (from_impact + from_flux)
               - impact_share(E)) < 1e-3

# Fields of 90 and 10 percent impact share, and of equal exponent terms
E_90, E_10 = E_star * 9**(-2 / 3), E_star * 9**(2 / 3)
for share, field in ((0.9, E_90), (0.1, E_10)):
    root = brentq(lambda E: impact_part(E) / (impact_part(E)
                  + schottky_part(E)) - share, 0.05, 100)
    assert abs(root / field - 1) < 1e-9
E_equal = E_star / 2**(2 / 3)
root = brentq(lambda E: a * np.sqrt(E) - c / E, 0.05, 100)
assert abs(root / E_equal - 1) < 1e-9


# Extrapolation by tangents in three plots, using the microscopic rate
def log_rate(E):
    return log_flux(E, kT) + log_survival(E)


E_test, E_low = 5.0, 2.0
test_slope = slope(log_rate, E_test)


def tangent_changes(E):
    linear = test_slope * (E - E_test)
    root_plot = test_slope * 2 * np.sqrt(E_test) * (np.sqrt(E)
                                                    - np.sqrt(E_test))
    inverse = -test_slope * E_test**2 * (1 / E - 1 / E_test)
    return linear, root_plot, inverse


for E in (1.5, 2.0, 3.0, 4.0):
    true_change = log_rate(E) - log_rate(E_test)
    linear, root_plot, inverse = tangent_changes(E)
    assert linear > root_plot > true_change > inverse
true_change = log_rate(E_low) - log_rate(E_test)
linear, root_plot, inverse = tangent_changes(E_low)


# Tunnelling: emission integrated over energy through the image barrier
def top_quantum(E):
    force = E * V_PER_NM
    x_top = np.sqrt(image / force)
    return np.sqrt(hbar2_over_m * 2 * image / x_top**3)   # hbar*omega, eV


def tunnel_parameter(E):
    return top_quantum(E) / (2 * np.pi * kT)


def full_emission(E):
    force = E * V_PER_NM
    lowering = 2 * np.sqrt(image * force)
    energy = np.linspace(-1.0, barrier - lowering + 1.2, 4001)
    height = barrier - energy
    exponent = 2 * np.pi * (height - lowering) / top_quantum(E)
    below = height > lowering
    H = height[below]
    half = np.sqrt(H**2 - 4 * image * force) / (2 * force)
    centre = H / (2 * force)
    nodes = 80                              # Gauss-Chebyshev, second kind
    angle = np.arange(1, nodes + 1) * np.pi / (nodes + 1)
    weight = np.pi / (nodes + 1) * np.sin(angle)**2
    x = centre[:, None] + half[:, None] * np.cos(angle)
    action = half**2 * ((1 / np.sqrt(x)) @ weight)
    exponent[below] = 2 * np.sqrt(2 * force / hbar2_over_m) * action
    transmission = 1 / (1 + np.exp(np.clip(exponent, -600, 600)))
    integrand = transmission * np.log1p(np.exp(-energy / kT))
    step = energy[1] - energy[0]
    return step * (integrand.sum() - 0.5 * (integrand[0] + integrand[-1]))


def schottky_emission(E):
    lowering = 2 * np.sqrt(image * E * V_PER_NM)
    return kT * np.exp(-(barrier - lowering) / kT)


weak = 0.1
expected = np.pi * tunnel_parameter(weak) / np.sin(
    np.pi * tunnel_parameter(weak))
weak_ratio = full_emission(weak) / schottky_emission(weak)
# Small departure allowed: the true barrier is not exactly parabolic
assert abs(weak_ratio - expected) < 3e-3


def full_slope(E):
    return slope(lambda f: np.log(full_emission(f)), E)


E_tunnel = brentq(lambda E: full_slope(E) - impact_part(E), 0.5, 4.0)
assert E_tunnel < E_star
assert full_slope(E_star) > schottky_part(E_star)
E_q_one = brentq(lambda E: tunnel_parameter(E) - 1, 0.05, 20)

# Other neglected effects
E_prefactor = brentq(lambda E: schottky_part(E) + 1 / E - impact_part(E),
                     0.5, 10)
E_cutoff = threshold / spacing / V_PER_NM
gain_length = threshold / (E_star * V_PER_NM)
sheet_field = (trapped_sheet * 1e4 * const.e
               / (const.epsilon_0 * eps_static) / 1e8)

print(f"Optical, static relative permittivity: {eps_optical}, {eps_static}")
print(f"Temperature: {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"Damage threshold W: {threshold:.1f} eV")
print(f"Mean free path: {free_path:.1f} nm; line spacing: {spacing:.0f} nm")
print(f"Injection barrier: {barrier:.1f} eV; mass: {mass:.1f} m_e")
print(f"Schottky coefficient beta: {beta:.4f} eV/(MV/cm)^0.5")
print(f"a = {a:.3f} (MV/cm)^-0.5")
print(f"c = {c:.2f} MV/cm")
print(f"Crossover E*, formula: {E_star:.4f} MV/cm")
print(f"Crossover E*, microscopic rate: {E_numeric:.4f} MV/cm")
print(f"Crossover E*, converted: {E_star * V_PER_NM:.4f} V/nm")
print(f"Each part of the acceleration at E*: "
      f"{schottky_part(E_star):.3f} per MV/cm")
print(f"E* at {room_temperature:.0f} K, formula: {E_room:.4f} MV/cm")
print(f"E* at {room_temperature:.0f} K, microscopic: "
      f"{E_room_numeric:.4f} MV/cm")
print("Field (MV/cm), impact part, Schottky part, sum (per MV/cm), share")
for E in (1.5, 2.0, 3.0, 5.0, 6.0):
    print(f"  {E:.1f}  {impact_part(E):.3f}  {schottky_part(E):.3f}  "
          f"{impact_part(E) + schottky_part(E):.3f}  {impact_share(E):.3f}")
print(f"Impact share 90 percent at: {E_90:.3f} MV/cm")
print(f"Impact share 10 percent at: {E_10:.2f} MV/cm")
print(f"Exponent terms equal in size at: {E_equal:.3f} MV/cm")
print(f"Change of log10 rate from {E_test:.0f} to {E_low:.0f} MV/cm:")
print(f"  model: {true_change / np.log(10):.2f} decades")
print(f"  tangent in E: {linear / np.log(10):.2f} decades")
print(f"  tangent in sqrt(E): {root_plot / np.log(10):.2f} decades")
print(f"  tangent in 1/E: {inverse / np.log(10):.2f} decades")
print(f"Field below which the gap voltage is under W/e: {E_cutoff:.3f} MV/cm")
print(f"Length to gain W at E*: {gain_length:.2f} nm")
print(f"Tunnelling parameter q at E*: {tunnel_parameter(E_star):.3f}")
print(f"Field where q = 1: {E_q_one:.3f} MV/cm")
print(f"Full/Schottky emission at {weak} MV/cm: {weak_ratio:.4f}")
print(f"  parabolic-barrier formula: {expected:.4f}")
print(f"Full/Schottky emission at E*: "
      f"{full_emission(E_star) / schottky_emission(E_star):.3g}")
print(f"Emission slope at E* with tunnelling: "
      f"{full_slope(E_star):.3f} per MV/cm")
print(f"Crossover with tunnelling: {E_tunnel:.3f} MV/cm")
print(f"Crossover with flux prefactor E: {E_prefactor:.3f} MV/cm")
print(f"Trapped sheet density: {trapped_sheet:.1e} per cm2")
print(f"  field step across the sheet: {sheet_field:.3f} MV/cm")
print("checks complete")
```

It prints:

```
Optical, static relative permittivity: 2.0, 2.7
Temperature: 378 K; kT = 0.03257 eV
Damage threshold W: 4.0 eV
Mean free path: 1.5 nm; line spacing: 30 nm
Injection barrier: 1.2 eV; mass: 0.5 m_e
Schottky coefficient beta: 0.2683 eV/(MV/cm)^0.5
a = 8.238 (MV/cm)^-0.5
c = 26.67 MV/cm
Crossover E*, formula: 3.4738 MV/cm
Crossover E*, microscopic rate: 3.4738 MV/cm
Crossover E*, converted: 0.3474 V/nm
Each part of the acceleration at E*: 2.210 per MV/cm
E* at 300 K, formula: 2.9777 MV/cm
E* at 300 K, microscopic: 2.9778 MV/cm
Field (MV/cm), impact part, Schottky part, sum (per MV/cm), share
  1.5  11.852  3.363  15.215  0.779
  2.0  6.667  2.912  9.579  0.696
  3.0  2.963  2.378  5.341  0.555
  5.0  1.067  1.842  2.909  0.367
  6.0  0.741  1.681  2.422  0.306
Impact share 90 percent at: 0.803 MV/cm
Impact share 10 percent at: 15.03 MV/cm
Exponent terms equal in size at: 2.188 MV/cm
Change of log10 rate from 5 to 2 MV/cm:
  model: -6.41 decades
  tangent in E: -3.79 decades
  tangent in sqrt(E): -4.64 decades
  tangent in 1/E: -9.47 decades
Field below which the gap voltage is under W/e: 1.333 MV/cm
Length to gain W at E*: 11.51 nm
Tunnelling parameter q at E*: 1.874
Field where q = 1: 1.504 MV/cm
Full/Schottky emission at 0.1 MV/cm: 1.0258
  parabolic-barrier formula: 1.0288
Full/Schottky emission at E*: 8.64e+03
Emission slope at E* with tunnelling: 4.797 per MV/cm
Crossover with tunnelling: 1.992 MV/cm
Crossover with flux prefactor E: 3.191 MV/cm
Trapped sheet density: 1.0e+12 per cm2
  field step across the sheet: 0.670 MV/cm
checks complete
```
